# Why Thick Isolation Oxide Can Fail Thin-Gate CMOS under Ionising Dose: verification in Python

```python
"""
Result under test: trapped holes in a thick isolation oxide invert nearby
p-type silicon, while the same dose barely shifts a thin gate oxide.
  trapped sheet      N = f Y g D t
  gate shift         dV = -4 pi N (t-d)/K_ox
  inversion          N_th (1-d/t) = sqrt(K_si A phi_F/pi)
                                  + K_ox (2 phi_F - V)/(4 pi t)
f capture fraction, Y escape fraction, g pairs per volume and dose, D dose,
t oxide thickness, d distance of trapped sheet from silicon, A acceptor density,
phi_F = T ln(A/n_i), V gate voltage minus flat-band voltage without oxide charge.
Electrostatics is in atomic units (e = hbar = m_e = 4 pi eps0 = 1).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros

pi = np.pi
nm = 1e-9 / sc.physical_constants["Bohr radius"][0]
eV = 1 / sc.physical_constants["Hartree energy in eV"][0]
cm = 1e7 * nm
kB = sc.k / sc.e * eV
MVcm = 1e6 * eV / cm                      # field unit

# Chosen inputs (rough typical values). Y suits gamma rays with 1.2 V on the gate during
# irradiation; it is held constant, although the real yield falls with the collecting field.
K_ox, K_si, gap = 3.9, 11.7, 1.12 * eV
T0 = 300 * kB
t_iso, t_gate, d = 300 * nm, 2 * nm, 5 * nm
layer = 10 * nm                           # thickness of the hole-trap layer
A_side, A_chan = 3e17 / cm**3, 1e18 / cm**3
pair_energy_eV, density = 17.0, 2200.0    # eV, kg/m^3
Y, f = 0.2, 0.3
mobility, V_drain = 300.0, 1.2            # cm^2/Vs, V
length_nm, width_nm, height_nm = 500.0, 1000.0, 100.0
g = 10 * density / (pair_energy_eV * sc.e) * 1e-6 / cm**3   # per krad


def n_i(T):
    return 1e10 / cm**3 * (T / T0)**1.5 * np.exp(-gap / 2 * (1 / T - 1 / T0))


def phi_F(A, T=T0):
    return T * np.log(A / n_i(T))


def V_eff(A, V_gate=0.0, T=T0):
    """Gate voltage minus flat-band voltage for an n+ silicon gate."""
    return V_gate * eV + gap / 2 + phi_F(A, T)


def trapped(dose, t=t_iso):
    return f * Y * g * dose * t


def silicon_sheet(psi, v, A):
    u = psi / T0
    s = A * (np.exp(-u) + u - 1) + n_i(T0)**2 / A * np.exp(-v / T0) * np.expm1(u)
    return np.sign(u) * np.sqrt(K_si * T0 / (2 * pi) * abs(s))


def bending(N, t, dist, V, A, v=0.0):
    C = K_ox / (4 * pi * t)
    return brentq(lambda p: C * (V - p) + N * (1 - dist / t) - silicon_sheet(p, v, A),
                  -0.5 * eV, 2 * phi_F(A) + v + 0.5 * eV, xtol=1e-13)


def inversion_sheet(N, t, dist, V, A, v=0.0):
    psi = bending(N, t, dist, V, A, v)
    u = psi / T0
    dep = np.sqrt(K_si * T0 / (2 * pi) * A * (np.exp(-u) + u - 1))
    electrons = n_i(T0)**2 / A * np.exp(-v / T0) * np.expm1(u)
    return K_si * T0 / (2 * pi) * electrons / (silicon_sheet(psi, v, A) + dep)


volts = np.linspace(0, V_drain, 241)


def current(N, t, dist, V, A, squares):
    """Drain current in ampere; squares = width/length."""
    sheet = np.array([inversion_sheet(N, t, dist, V, A, x * eV) for x in volts]) * cm**2
    return sc.e * mobility * squares * simpson(sheet, x=volts), sheet


def threshold_dose(A=A_side, t=t_iso, dist=d, T=T0, extra=0.0):
    psi = 2 * phi_F(A, T) + extra
    N = np.sqrt(K_si * A * psi / (2 * pi)) + K_ox * (psi - V_eff(A, 0, T)) / (4 * pi * t)
    return N / (1 - dist / t) / (f * Y * g * t)


# ---- Test: capture of drifting holes, and the shift from Poisson's equation
def capture(t):
    h = 0.01 * nm
    x = (np.arange(int(round(t / h))) + 0.5) * h
    rate = np.where(x > t - layer, -np.log(1 - f) / layer, 0.0)
    J, rho = 0.0, np.zeros_like(x)
    for k, s in enumerate(rate):
        new = (J * (1 - s * h / 2) + h) / (1 + s * h / 2)
        rho[k] = s * (J + new) / 2
        J = new
    total = rho.sum() * h
    field = -4 * pi / K_ox * (np.cumsum(rho[::-1])[::-1] - rho / 2) * h
    return total, t - (x * rho).sum() * h / total, field.sum() * h


cap300, cap150 = capture(t_iso), capture(t_iso / 2)
assert abs(cap300[0] / (f * t_iso) - 1) < 0.03      # finite trap layer
assert abs(cap300[2] / (-4 * pi * f * t_iso * (t_iso - d) / K_ox) - 1) < 0.04
thickness_power = np.log2(cap300[2] / cap150[2])
assert abs(thickness_power - 2) < 0.1


# ---- Test: full finite-difference Poisson solution through oxide and silicon
def poisson(N, V, A, p_type=True):
    s = np.linspace(0, 1, 801)
    x_si = 250 * nm * np.expm1(5 * s) / np.expm1(5)
    x = np.r_[np.linspace(-t_iso, 0, 301), x_si[1:]]
    h = np.diff(x)
    c = np.where(x[1:] <= 1e-9, K_ox, K_si) / (4 * pi * h)
    box = np.zeros_like(x)
    silicon_h = np.where(x[1:] > 1e-9, h, 0)
    box[:-1] += silicon_h / 2
    box[1:] += silicon_h / 2
    sheet = np.zeros_like(x)
    sheet[np.argmin(abs(x + d))] = N
    minority = n_i(T0)**2 / A
    p0, n0 = (A, minority) if p_type else (minority, A)
    phi = np.zeros_like(x)
    phi[0] = V
    for _ in range(600):
        p, n = p0 * np.exp(-phi / T0), n0 * np.exp(phi / T0)
        flux = c * np.diff(phi)
        res = np.diff(flux) + (box * (p - n + n0 - p0) + sheet)[1:-1]
        band = np.zeros((3, len(x) - 2))
        band[0, 1:] = c[1:-1]
        band[2, :-1] = c[1:-1]
        band[1] = -(c[1:] + c[:-1]) - (box * (p + n))[1:-1] / T0
        step = solve_banded((1, 1), band, -res)
        phi[1:-1] += np.clip(step, -0.1 * eV, 0.1 * eV)
        if abs(step).max() < 1e-10:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    n, p = n0 * np.exp(phi / T0), p0 * np.exp(-phi / T0)
    return phi[300], (box * n).sum(), p[300] / p0


D_th = threshold_dose()
V_off = V_eff(A_side)
psi_fd = poisson(trapped(D_th), V_off, A_side)[0]
assert abs(psi_fd - 2 * phi_F(A_side)) < 0.002 * eV
for dose in (100, 200):
    fd = poisson(trapped(dose), V_off, A_side)
    assert abs(fd[0] - bending(trapped(dose), t_iso, d, V_off, A_side)) < 0.002 * eV
    model = inversion_sheet(trapped(dose), t_iso, d, V_off, A_side)
    assert abs(model / fd[1] - 1) < 0.08            # charge-sheet approximation
hole_ratio = poisson(trapped(200), 0.0, A_side, False)[2]
assert hole_ratio < 1                               # n-type: minority holes repelled
assert poisson(trapped(200), V_eff(A_chan), A_chan)[0] < 2 * phi_F(A_chan)

# ---- Leakage along both trench sidewalls
# The zero-dose current comes out about three times too high: the charge-sheet split
# into depletion and electron charge fails when the bending is below the thermal energy.
# Junction leakage is left out; in a real device it would hide the currents at 0 and 50 krad.
squares_edge = 2 * height_nm / length_nm
doses = (0, 50, 100, 150, 200)
table = []
for dose in doses:
    I, sheet = current(trapped(dose), t_iso, d, V_off, A_side, squares_edge)
    table.append((dose, trapped(dose) * cm**2,
                  bending(trapped(dose), t_iso, d, V_off, A_side) / eV, I))
node = np.linspace(0, V_drain, 401)                 # resistor-chain test at last dose
for _ in range(300):
    R = 1 / np.interp((node[1:] + node[:-1]) / 2, volts, sheet)
    node = np.r_[0, np.cumsum(R)] * V_drain / R.sum()
I_chain = sc.e * mobility * squares_edge * V_drain / (R.sum() / len(R))
assert abs(I_chain / I - 1) < 0.01

# ---- Gate oxide, worst case: every generated hole stays at the silicon interface
N_gate = g * 200 * t_gate
shift_gate = -4 * pi * N_gate * t_gate / K_ox / eV
shift_iso = -4 * pi * trapped(200) * (t_iso - d) / K_ox / eV
V_chan = V_eff(A_chan)
V_T = (2 * phi_F(A_chan) - V_chan + 4 * pi * t_gate / K_ox
       * np.sqrt(K_si * A_chan * phi_F(A_chan) / pi)) / eV
I_main0 = current(0.0, t_gate, 0.0, V_chan, A_chan, width_nm / length_nm)[0]
I_main1 = current(N_gate, t_gate, 0.0, V_chan, A_chan, width_nm / length_nm)[0]
assert abs(shift_gate) < 0.05 and I > 1000 * I_main1

# ---- Tunnelling removal of trapped holes
# The 3.1 eV barrier is for conduction electrons. In p-type silicon that is not inverted,
# electrons come mainly from the valence band, behind about 4.2 eV, and less depth is emptied.
mass_t, barrier, tau0, wait = 0.5, 3.1 * eV, 1e-13, 1e5
beta = np.sqrt(2 * mass_t * barrier)


def transmission(a):
    k = np.sqrt(2 * mass_t * eV)                    # incident energy 1 eV
    sol = solve_ivp(lambda x, y: [y[1], 2 * mass_t * barrier * y[0]], (a, 0),
                    [1 + 0j, 1j * k], rtol=1e-9, atol=1e-11)
    return 4 / abs(sol.y[0, -1] + sol.y[1, -1] / (1j * k))**2


slope = np.log(transmission(nm) / transmission(1.5 * nm)) / (0.5 * nm)
assert abs(slope / (2 * beta) - 1) < 1e-3
front = np.log(wait / tau0) / (2 * beta)
removed = quad(lambda x: -np.expm1(-wait / tau0 * np.exp(-2 * beta * x)),
               0, 10 * nm, points=[front], limit=200)[0]
assert abs(removed - front) < 1 / (2 * beta)
time_mid = tau0 * np.exp(2 * beta * t_gate / 2)
D_tunnel = threshold_dose(dist=(front + layer) / 2) / (1 - front / layer)

# ---- Sizes of other neglected effects


def collecting_field(dose):
    V = V_eff(A_side, 1.2)
    N = trapped(dose)
    psi = bending(N, t_iso, d, V, A_side)
    return 4 * pi * (silicon_sheet(psi, 0, A_side) - N) / K_ox / MVcm


D_reverse = brentq(collecting_field, 10, 2000)
assert D_reverse > 200
trap_sheet = -np.log(1 - f) / 3e-14                 # cross-section 3e-14 cm^2
filled = trapped(200) * cm**2 / trap_sheet
interface_charge = 5e11 * phi_F(A_side) / eV        # 5e11 traps per cm^2 eV
N_th = trapped(D_th) * cm**2
F_th = 4 * pi * np.sqrt(K_si * A_side * phi_F(A_side) / pi) / K_si


# Lowest level for a trial mass; adding all of it to the bending overstates the dose shift
def confinement(m):
    return -ai_zeros(1)[0][0] * (F_th**2 / (2 * m))**(1 / 3)


h = 0.02 * nm
x = h * np.arange(1, 1501)
E_fd = eigh_tridiagonal(1 / (0.916 * h**2) + F_th * x, np.full(1499, -0.5 / (0.916 * h**2)),
                        select="i", select_range=(0, 0))[0][0]
assert abs(E_fd / confinement(0.916) - 1) < 1e-3
psi200 = bending(trapped(200), t_iso, d, V_off, A_side)
occupation = n_i(T0)**2 / A_side * np.exp(psi200 / T0) * cm**3 / 2.8e19


def fermi_half(eta):
    return 2 / np.sqrt(pi) * quad(lambda z: 2 * z * z / (np.exp(z * z - eta) + 1), 0, 8)[0]


eta = brentq(lambda e: fermi_half(e) - occupation, -15, 15)
degeneracy_meV = 1e3 * T0 / eV * (eta - np.log(occupation))
oxide_field = 4 * pi * silicon_sheet(psi200, 0, A_side) / K_ox / MVcm
speed_ratio = mobility * V_drain / (length_nm * 1e-7) / 1e7
W_drain = np.sqrt(K_si * (2 * phi_F(A_side) + V_drain * eV) / (2 * pi * A_side)) / nm

# ---- Output
print(f"Isolation / gate oxide: {t_iso/nm:.0f} / {t_gate/nm:.0f} nm")
print(f"Trap layer, sheet distance: {layer/nm:.0f}, {d/nm:.0f} nm")
print(f"Doping sidewall, channel: {A_side*cm**3:.1e}, {A_chan*cm**3:.1e} cm^-3")
print(f"Relative permittivity SiO2, Si: {K_ox}, {K_si}")
print(f"Temperature {T0/kB:.0f} K, thermal energy {T0/eV:.5f} eV")
print(f"Intrinsic density {n_i(T0)*cm**3:.1e} cm^-3, gap {gap/eV:.2f} eV")
print(f"Energy per pair {pair_energy_eV:.0f} eV, oxide density {density/1000:.1f} g/cm^3")
print(f"Escape fraction {Y}, capture fraction {f}")
print(f"Pairs generated: {g*cm**3:.3e} cm^-3 per krad")
print(f"Mobility {mobility:.0f} cm^2/Vs, drain voltage {V_drain} V")
print(f"Length, width, edge height: {length_nm:.0f}, {width_nm:.0f}, {height_nm:.0f} nm")
print(f"Capture model: N/(fYgDt) = {cap300[0]/(f*t_iso):.3f}")
print(f"Capture model: centroid {cap300[1]/nm:.2f} nm from silicon")
print(f"Thickness power of shift, 150 to 300 nm: {thickness_power:.3f}")
print(f"Sidewall phi_F {phi_F(A_side)/eV:.4f} eV, 2phi_F {2*phi_F(A_side)/eV:.4f} eV")
print(f"Sidewall V at zero gate voltage: {V_off/eV:.4f} V")
print(f"Depletion sheet at threshold: {K_si*F_th/(4*pi)*cm**2:.3e} cm^-2")
print(f"Threshold trapped sheet: {N_th:.3e} cm^-2")
print(f"Threshold dose: {D_th:.1f} krad = {D_th/100:.2f} kGy")
print(f"Poisson bending at threshold: {psi_fd/eV:.4f} eV")
for dose, N, psi, I_edge in table:
    print(f"{dose:3d} krad: N {N:.2e} cm^-2, psi {psi:.3f} eV, edge I {I_edge:.2e} A")
print(f"Resistor-chain current at 200 krad: {I_chain:.2e} A")
print(f"Edge current of 1e6 such transistors, 200 krad: {1e6*I:.2e} A")
print(f"Isolation shift at 200 krad: {shift_iso:.1f} V")
print(f"Gate worst-case sheet at 200 krad: {N_gate*cm**2:.2e} cm^-2")
print(f"Gate worst-case shift at 200 krad: {1000*shift_gate:.1f} mV")
print(f"Main threshold voltage before dose: {V_T:.3f} V")
print(f"Main off-current before, after: {I_main0:.2e}, {I_main1:.2e} A")
print(f"n-type control, Boltzmann statistics: surface/bulk holes {hole_ratio:.1e}")
print(f"Threshold dose with channel doping: {threshold_dose(A_chan):.0f} krad")
print(f"Threshold dose with 100 nm isolation, same escape fraction: {threshold_dose(t=100*nm):.0f} krad")
print(f"Tunnel barrier {barrier/eV:.1f} eV, mass {mass_t}, tau0 {tau0:.0e} s")
print(f"Tunnel decay 2 beta: {2*beta*nm:.2f} nm^-1")
print(f"Depth emptied after {wait:.0e} s: {front/nm:.2f} nm")
print(f"Emptying time at middle of gate oxide, one electrode alone: {time_mid:.1e} s")
print(f"Threshold dose after tunnelling loss: {D_tunnel:.0f} krad")
print(f"Collecting field, gate 1.2 V, 0 krad: {collecting_field(0):.4f} MV/cm")
print(f"Collecting field, gate 1.2 V, 200 krad: {collecting_field(200):.4f} MV/cm")
print(f"Collecting field at this gate voltage reverses at: {D_reverse:.0f} krad")
print(f"Trap sheet {trap_sheet:.1e} cm^-2 (cross-section 3e-14 cm^2)")
print(f"Linear-law trap filling at 200 krad: {100*filled:.0f} %")
print(f"Interface traps (5e11 /cm^2 eV): {100*interface_charge/N_th:.0f} % of N_th")
for m in (0.916, 0.19):
    E = confinement(m)
    print(f"Confinement, mass {m}: {E/eV:.3f} eV, dose {threshold_dose(extra=E):.0f} krad")
print(f"Surface electrons/band density, 200 krad: {occupation:.2f}")
print(f"Degeneracy energy correction at fixed surface density: {degeneracy_meV:.1f} meV")
print(f"Threshold dose at 400 K, fixed gap: {threshold_dose(T=400*kB):.0f} krad")
print(f"Oxide field at silicon, 200 krad: {oxide_field:.2f} MV/cm (breakdown ~10)")
print(f"Length-averaged low-field drift speed / 1e7 cm/s: {speed_ratio:.2f}")
print(f"Drain-end depletion width: {W_drain:.0f} nm")
print("verified")
```

Output:

```
Isolation / gate oxide: 300 / 2 nm
Trap layer, sheet distance: 10, 5 nm
Doping sidewall, channel: 3.0e+17, 1.0e+18 cm^-3
Relative permittivity SiO2, Si: 3.9, 11.7
Temperature 300 K, thermal energy 0.02585 eV
Intrinsic density 1.0e+10 cm^-3, gap 1.12 eV
Energy per pair 17 eV, oxide density 2.2 g/cm^3
Escape fraction 0.2, capture fraction 0.3
Pairs generated: 8.077e+15 cm^-3 per krad
Mobility 300 cm^2/Vs, drain voltage 1.2 V
Length, width, edge height: 500, 1000, 100 nm
Capture model: N/(fYgDt) = 0.984
Capture model: centroid 5.26 nm from silicon
Thickness power of shift, 150 to 300 nm: 2.049
Sidewall phi_F 0.4451 eV, 2phi_F 0.8902 eV
Sidewall V at zero gate voltage: 1.0051 V
Depletion sheet at threshold: 1.858e+12 cm^-2
Threshold trapped sheet: 1.881e+12 cm^-2
Threshold dose: 129.4 krad = 1.29 kGy
Poisson bending at threshold: 0.8902 eV
  0 krad: N 0.00e+00 cm^-2, psi 0.009 eV, edge I 1.55e-22 A
 50 krad: N 7.27e+11 cm^-2, psi 0.180 eV, edge I 3.82e-20 A
100 krad: N 1.45e+12 cm^-2, psi 0.576 eV, edge I 8.90e-14 A
150 krad: N 2.18e+12 cm^-2, psi 0.950 eV, edge I 7.14e-07 A
200 krad: N 2.91e+12 cm^-2, psi 0.988 eV, edge I 9.18e-06 A
Resistor-chain current at 200 krad: 9.17e-06 A
Edge current of 1e6 such transistors, 200 krad: 9.18e+00 A
Isolation shift at 200 krad: -39.8 V
Gate worst-case sheet at 200 krad: 3.23e+11 cm^-2
Gate worst-case shift at 200 krad: -30.0 mV
Main threshold voltage before dose: 0.242 V
Main off-current before, after: 5.80e-11, 1.50e-10 A
n-type control, Boltzmann statistics: surface/bulk holes 1.2e-02
Threshold dose with channel doping: 245 krad
Threshold dose with 100 nm isolation, same escape fraction: 398 krad
Tunnel barrier 3.1 eV, mass 0.5, tau0 1e-13 s
Tunnel decay 2 beta: 12.76 nm^-1
Depth emptied after 1e+05 s: 3.25 nm
Emptying time at middle of gate oxide, one electrode alone: 3.5e-08 s
Threshold dose after tunnelling loss: 193 krad
Collecting field, gate 1.2 V, 0 krad: 0.0728 MV/cm
Collecting field, gate 1.2 V, 200 krad: 0.0180 MV/cm
Collecting field at this gate voltage reverses at: 349 krad
Trap sheet 1.2e+13 cm^-2 (cross-section 3e-14 cm^2)
Linear-law trap filling at 200 krad: 24 %
Interface traps (5e11 /cm^2 eV): 12 % of N_th
Confinement, mass 0.916: 0.076 eV, dose 135 krad
Confinement, mass 0.19: 0.128 eV, dose 139 krad
Surface electrons/band density, 200 krad: 0.48
Degeneracy energy correction at fixed surface density: 4.3 meV
Threshold dose at 400 K, fixed gap: 121 krad
Oxide field at silicon, 200 krad: 1.33 MV/cm (breakdown ~10)
Length-averaged low-field drift speed / 1e7 cm/s: 0.72
Drain-end depletion width: 95 nm
verified
```
